# Why classical orbits describe keV implant collisions, and where they fail: verification in Python

```python
"""
Result under test: for a repulsive screened potential V(r) = (Z/r) exp(-r/a)
the quantum differential cross section equals the classical one wherever the
collision phase |2 delta| is large, and departs from it at angles below about
1/(k s), where s is the decay length of the phase at the potential's edge.

Symbols (Hartree atomic units, hbar = 1, centre-of-mass angles):
  mu reduced mass, E relative energy, k wave number, Z product of charges,
  a screening length, b impact parameter, eta = mu Z / k,
  S_l = exp(2 i delta_l), X = k s theta (reduced scattering angle).
Quantum side: Numerov integration of the radial Schroedinger equation.
Classical side: quadrature of the orbit integral.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import jv, yv, k0, k1

mu, E, Z, a = 10000.0, 40.0, 100.0, 0.25
k = np.sqrt(2 * mu * E)
eta = mu * Z / k
r_end = 20 * a
l_max = int(18 * k * a)


def s_matrix(charge, top_l):
    """S_l from the ratio form of Numerov's method, all l at once."""
    h = 0.05 / k
    n = int(round(r_end / h))
    r = h * np.arange(1, n + 1)
    l = np.arange(top_l + 1.0)
    centrifugal = l * (l + 1) * h * h / 12
    inv_r2 = 1 / r**2
    local = h * h / 12 * (2 * mu * charge * np.exp(-r / a) / r - k * k)
    inverse_ratio = np.zeros_like(l)
    t = np.empty_like(l)
    for i in range(n - 1):
        np.multiply(centrifugal, inv_r2[i], out=t)
        t += local[i]
        # The cap acts only deep in the forbidden region.
        np.minimum(t, 0.5, out=t)
        np.subtract(1.0, t, out=t)
        np.divide(12.0, t, out=t)
        t -= 10.0
        t -= inverse_ratio
        np.divide(1.0, t, out=inverse_ratio)
    t_before = centrifugal * inv_r2[-2] + local[-2]
    t_last = centrifugal * inv_r2[-1] + local[-1]
    ratio = (1 - t_before) / (1 - t_last) / inverse_ratio
    order = l + 0.5
    r1, r2 = r[-2], r[-1]
    j1, j2 = [np.sqrt(q) * jv(order, k * q) for q in (r1, r2)]
    y1, y2 = [np.sqrt(q) * yv(order, k * q) for q in (r1, r2)]
    sine, cosine = j2 - ratio * j1, y2 - ratio * y1
    return (cosine + 1j * sine) / (cosine - 1j * sine)


def amplitude(s_values, theta):
    """Scattering amplitude from the partial-wave sum."""
    x = np.cos(np.atleast_1d(theta))
    p_old, p_now = np.ones_like(x), x.copy()
    total = (s_values[0] - 1) * p_old
    for l in range(1, len(s_values)):
        total = total + (2 * l + 1) * (s_values[l] - 1) * p_now
        p_old, p_now = p_now, ((2 * l + 1) * x * p_now - l * p_old) / (l + 1)
    return total / (2j * k)


node, weight = np.polynomial.legendre.leggauss(200)
phi = np.pi / 4 * (node + 1)
phi_weight = np.pi / 4 * weight


def deflection(b, charge=Z, length=a):
    """Classical deflection angle from the orbit integral."""
    b = np.atleast_1d(np.asarray(b, dtype=float))
    low, high = np.zeros_like(b), b + charge / E
    for _ in range(80):
        mid = 0.5 * (low + high)
        outside = mid**2 - mid * charge / E * np.exp(-mid / length) > b**2
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    closest = high

    def v_over_e(r):
        return charge * np.exp(-r / length) / (r * E)

    u = np.sin(phi)
    radial = (np.cos(phi)**2 + u**2 * v_over_e(closest)[:, None]
              - v_over_e(closest[:, None] / u))
    integral = (np.cos(phi) / np.sqrt(radial)) @ phi_weight
    return np.pi - 2 * b / closest * integral


# Orbit integral against the Rutherford deflection (screening removed).
b_test = np.array([0.1, 0.5, 2.0])
rutherford = 2 * np.arctan(Z / (2 * E * b_test))
assert np.max(abs(deflection(b_test, Z, 1e10) - rutherford)) < 1e-7

# Quantum phases against classical deflection, for every partial wave.
S = s_matrix(Z, l_max)
b_grid = np.arange(1, l_max + 1) / k
theta_grid = deflection(b_grid)
neighbour = S[1:] / S[:-1]
orbit_error = np.max(abs(neighbour - np.exp(1j * theta_grid)))
assert orbit_error < 1e-4
steps = np.angle(neighbour)
double_phase = np.cumsum(steps[::-1])[::-1]

# Classical cross section by inverting the deflection function.
keep = theta_grid > 1e-6
inverse = CubicSpline(np.log(theta_grid[keep][::-1]), b_grid[keep][::-1])


def classical(theta):
    """Cross section, impact parameter and width of the stationary strip."""
    b = inverse(np.log(theta))
    slope = -inverse(np.log(theta), 1)
    return b * slope / (theta * np.sin(theta)), b, np.sqrt(slope / (k * theta))


# Edge of the potential: straight-line phase, edge radius, decay length.
edge_phase = np.exp(-np.euler_gamma)
b_edge = brentq(lambda b: 2 * eta * k0(b / a) - edge_phase, a, 18 * a)
s = a * k0(b_edge / a) / k1(b_edge / a)
l_edge = int(round(k * b_edge - 0.5))
phase_exact = -np.angle(S[l_edge])
phase_line = 2 * eta * k0((l_edge + 0.5) / (k * a))
assert abs(phase_exact / phase_line - 1) < 0.02
theta_d = 1 / (k * s)

# Quantum against classical differential cross sections.
angles = np.concatenate([np.array([0.03, 0.1, 0.3, 1.0, 3.0]) * theta_d,
                         np.radians([5.0, 30.0, 90.0, 150.0])])
quantum = abs(amplitude(S, angles))**2
orbit, b_orbit, strip = classical(angles)
ratio = quantum / orbit
phase_at_b = np.interp(k * b_orbit - 0.5, np.arange(l_max), double_phase)
assert np.all(abs(ratio[4:] - 1) < 0.005)
assert ratio[0] < 0.2
assert abs(phase_at_b[3] - 1) < 0.03

# Edge integral behind the near-side and far-side waves.
for p in (mp.mpc(-0.3, 0.7), mp.mpc(-0.3, -0.7)):
    inner = mp.quad(lambda u: u**(p - 1) * mp.expm1(-1j * u), [0, 1])
    outer = -1j * mp.exp(-1j) * mp.quad(
        lambda y: (1 - 1j * y)**(p - 1) * mp.exp(-y), [0, mp.inf])
    closed = mp.gamma(p) * mp.exp(-1j * mp.pi * p / 2)
    assert abs(inner + outer + 1 / p - closed) < 1e-6

# Oscillation envelope: up to X of about 1.25, |ln ratio| should peak near
# ln coth(pi X / 2). The tolerance allows for corrections of order s/b.
# At larger X the envelope is so small that such corrections outweigh it.
peaks = []
for start in (0.45, 0.85):
    X = np.linspace(start, start + 0.4, 81)
    curve = abs(amplitude(S, X * theta_d))**2 / classical(X * theta_d)[0]
    envelope = -np.log(np.tanh(np.pi * X / 2))
    peaks.append(np.max(abs(np.log(curve)) / envelope))
assert all(0.8 < peak < 1.25 for peak in peaks)

# Total and momentum-transfer cross sections: sums over l against
# integration of the differential cross section over angle.
l = np.arange(l_max + 1)
sigma_sum = np.pi / k**2 * np.sum((2 * l + 1) * abs(S - 1)**2)
transfer_sum = 4 * np.pi / k**2 * np.sum((l[:-1] + 1) * np.sin(steps / 2)**2)
x60, w60 = np.polynomial.legendre.leggauss(60)
edges = np.concatenate([[0.0], np.geomspace(theta_d, np.pi, 17)])
half = np.diff(edges) / 2
theta_q = (edges[:-1] + half)[:, None] + half[:, None] * x60
w_q = half[:, None] * w60
density = abs(amplitude(S, theta_q.ravel()))**2
density = density.reshape(theta_q.shape) * 2 * np.pi * np.sin(theta_q) * w_q
sigma_panels = density.sum(axis=1)
transfer_panels = (density * 2 * np.sin(theta_q / 2)**2).sum(axis=1)
assert abs(sigma_panels.sum() / sigma_sum - 1) < 1e-3
assert abs(transfer_panels.sum() / transfer_sum - 1) < 1e-3
share_total = sigma_panels[0] / sigma_panels.sum()
share_transfer = transfer_panels[0] / transfer_panels.sum()
assert share_total > 0.4 and share_transfer < 1e-3

sigma_edge = 2 * np.pi * b_edge**2
assert abs(sigma_sum / sigma_edge - 1) < (a / b_edge)**2

b_q = 9 * a * (node + 1)
transfer_orbit = 2 * np.pi * np.sum(
    9 * a * weight * b_q * 2 * np.sin(deflection(b_q) / 2)**2)
assert abs(transfer_orbit / transfer_sum - 1) < 1e-3

forward = amplitude(S, 0.0)[0]
assert abs(4 * np.pi * forward.imag / k / sigma_panels.sum() - 1) < 1e-3

# Same wavelength and range, but small phase: the classical result fails
# at theta = 1/(k a).
eta_weak = 0.1
Z_weak = eta_weak * k / mu
S_weak = s_matrix(Z_weak, 2500)
theta_w = 1 / (k * a)
quantum_weak = abs(amplitude(S_weak, theta_w)[0])**2
q = 2 * k * np.sin(theta_w / 2)
born_weak = (2 * mu * Z_weak / (q**2 + 1 / a**2))**2
b_w = brentq(lambda b: deflection(b, Z_weak)[0] - theta_w, 0.01 * a, 5 * a)
db = 1e-3 * b_w
slope_w = (deflection(b_w + db, Z_weak)[0]
           - deflection(b_w - db, Z_weak)[0]) / (2 * db)
orbit_weak = b_w / (np.sin(theta_w) * abs(slope_w))
assert abs(quantum_weak / born_weak - 1) < 0.05
assert quantum_weak / orbit_weak < 0.4

hartree_ev = physical_constants["Hartree energy in eV"][0]
electron_u = physical_constants["electron mass in u"][0]
print(f"reduced mass mu = {mu:.0f} m_e = {mu * electron_u:.3f} u")
print(f"relative energy E = {E:.1f} hartree = {E * hartree_ev / 1e3:.3f} keV")
print(f"charge product Z = {Z:.0f} (dimensionless)")
print(f"screening length a = {a:.3f} bohr")
print(f"wave number k = {k:.2f} 1/bohr")
print(f"wavelength = {2 * np.pi / k:.5f} bohr")
print(f"k a = {k * a:.2f} (dimensionless)")
print(f"eta = mu Z / k = {eta:.1f} (dimensionless)")
print(f"highest partial wave l = {l_max} (dimensionless)")
print(f"|2 delta| at l = 0: {double_phase[0]:.1f} rad")
print(f"max |S_(l+1)/S_l - exp(i Theta)| = {orbit_error:.1e} (dimensionless)")
print(f"edge radius b* = {b_edge:.4f} bohr")
print(f"edge decay length s = {s:.4f} bohr")
print(f"wave l = {l_edge} at edge: exact |2 delta| = {phase_exact:.4f} rad")
print(f"same wave: straight-line |2 delta| = {phase_line:.4f} rad")
print(f"theta_d = 1/(k s) = {theta_d:.3e} rad = {np.degrees(theta_d):.4f} deg")
print("Table: theta deg | X | b bohr | |2 delta| rad | strip width bohr")
for i, angle in enumerate(angles):
    print(f"  {np.degrees(angle):9.4f} | {angle / theta_d:8.2f} | "
          f"{b_orbit[i]:.4f} | {phase_at_b[i]:9.3f} | {strip[i]:.4f}")
print("Table: theta deg | quantum, classical bohr^2/sr | ratio")
for i, angle in enumerate(angles):
    print(f"  {np.degrees(angle):9.4f} | {quantum[i]:.4e} | "
          f"{orbit[i]:.4e} | {ratio[i]:.4f}")
print(f"quantum cross section at 0 deg = {abs(forward)**2:.4e} bohr^2/sr")
print(f"envelope peak / predicted, X 0.45-0.85: {peaks[0]:.3f}")
print(f"envelope peak / predicted, X 0.85-1.25: {peaks[1]:.3f}")
print(f"total cross section, quantum = {sigma_sum:.3f} bohr^2")
print(f"2 pi b*^2 = {sigma_edge:.3f} bohr^2")
print(f"momentum transfer, quantum = {transfer_sum:.5f} bohr^2")
print(f"momentum transfer, classical = {transfer_orbit:.5f} bohr^2")
print(f"share of total below theta_d = {100 * share_total:.1f} percent")
print(f"share of transfer below theta_d = {100 * share_transfer:.2e} percent")
print(f"weak case: eta = {eta_weak:.1f}, Z = {Z_weak:.5f} (dimensionless)")
print(f"weak case: theta = 1/(k a) = {np.degrees(theta_w):.4f} deg")
print(f"weak case: quantum = {quantum_weak:.3f} bohr^2/sr")
print(f"weak case: Born = {born_weak:.3f} bohr^2/sr")
print(f"weak case: classical = {orbit_weak:.3f} bohr^2/sr")
print(f"weak case: quantum/classical = {quantum_weak / orbit_weak:.3f}")
print("all assertions hold")
```

It prints:

```
reduced mass mu = 10000 m_e = 5.486 u
relative energy E = 40.0 hartree = 1.088 keV
charge product Z = 100 (dimensionless)
screening length a = 0.250 bohr
wave number k = 894.43 1/bohr
wavelength = 0.00702 bohr
k a = 223.61 (dimensionless)
eta = mu Z / k = 1118.0 (dimensionless)
highest partial wave l = 4024 (dimensionless)
|2 delta| at l = 0: 969.2 rad
max |S_(l+1)/S_l - exp(i Theta)| = 1.9e-07 (dimensionless)
edge radius b* = 1.8732 bohr
edge decay length s = 0.2348 bohr
wave l = 1675 at edge: exact |2 delta| = 0.5602 rad
same wave: straight-line |2 delta| = 0.5613 rad
theta_d = 1/(k s) = 4.762e-03 rad = 0.2728 deg
Table: theta deg | X | b bohr | |2 delta| rad | strip width bohr
     0.0082 |     0.03 | 2.5632 |     0.030 | 1.3639
     0.0273 |     0.10 | 2.2779 |     0.101 | 0.7448
     0.0818 |     0.30 | 2.0192 |     0.302 | 0.4286
     0.2728 |     1.00 | 1.7375 |     0.999 | 0.2340
     0.8185 |     3.00 | 1.4819 |     2.980 | 0.1349
     5.0000 |    18.33 | 1.0583 |    18.316 | 0.0553
    30.0000 |   109.96 | 0.6050 |   119.184 | 0.0243
    90.0000 |   329.88 | 0.2719 |   408.447 | 0.0155
   150.0000 |   549.80 | 0.0820 |   759.764 | 0.0134
Table: theta deg | quantum, classical bohr^2/sr | ratio
     0.0082 | 2.7345e+06 | 2.9856e+07 | 0.0916
     0.0273 | 2.3252e+06 | 2.3735e+06 | 0.9796
     0.0818 | 4.9666e+05 | 2.3229e+05 | 2.1381
     0.2728 | 1.7572e+04 | 1.7867e+04 | 0.9835
     0.8185 | 1.6854e+03 | 1.6877e+03 | 0.9987
     5.0000 | 3.3157e+01 | 3.3160e+01 | 0.9999
    30.0000 | 6.3877e-01 | 6.3877e-01 | 1.0000
    90.0000 | 5.8652e-02 | 5.8652e-02 | 1.0000
   150.0000 | 2.6252e-02 | 2.6252e-02 | 1.0000
quantum cross section at 0 deg = 2.7783e+06 bohr^2/sr
envelope peak / predicted, X 0.45-0.85: 1.158
envelope peak / predicted, X 0.85-1.25: 1.179
total cross section, quantum = 21.742 bohr^2
2 pi b*^2 = 22.047 bohr^2
momentum transfer, quantum = 0.78507 bohr^2
momentum transfer, classical = 0.78507 bohr^2
share of total below theta_d = 56.4 percent
share of transfer below theta_d = 2.18e-03 percent
weak case: eta = 0.1, Z = 0.00894 (dimensionless)
weak case: theta = 1/(k a) = 0.2562 deg
weak case: quantum = 31.004 bohr^2/sr
weak case: Born = 31.250 bohr^2/sr
weak case: classical = 107.292 bohr^2/sr
weak case: quantum/classical = 0.289
all assertions hold
```
